# Surface Tension and Contact Angle from a Sessile-Drop Profile: a program that tests the result

```python
# Result under test: a least-squares fit of the axisymmetric Young-Laplace
# equation to a sessile-drop profile recovers surface tension and contact angle;
# for nearly spherical drops the relative error of surface tension tends to
#     sigma / (b sqrt(N) q(theta) beta),   beta = c b^2,   c = drho g / gamma.
# b: apex radius of curvature; sigma: normal edge noise; N: number of edge points;
# theta: contact angle through the liquid; q: rms gravity distortion (per b beta)
# left after removing what a radius change and a vertical shift can imitate.
# r, z: radius and depth below apex; phi: tangent angle; K = dphi/ds.
# Lengths are in mm and c is in 1/mm^2 unless a name says otherwise.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

PHI_START, PHI_END = 0.005, 2.9


def make_drop(b, c, theta, n=200):
    """Synthetic edge points by integration in arc length, evenly spaced."""
    def rhs(s, y):
        r, z, phi, vol = y
        return [math.cos(phi), math.sin(phi),
                2 / b + c * z - math.sin(phi) / r,
                math.pi * r * r * math.sin(phi)]

    def contact(s, y):
        return y[2] - theta
    contact.terminal = True
    s0 = 1e-4 * b
    start = [s0, s0**2 / (2 * b), s0 / b, math.pi * s0**4 / (4 * b)]
    out = solve_ivp(rhs, (s0, 20 * b), start, method="DOP853", rtol=1e-11,
                    atol=1e-13 * min(b, b**3), events=contact, dense_output=True)
    assert out.status == 1
    half = n // 2
    s = (np.arange(half) + 0.5) / half * out.t[-1]
    r, z, phi, _ = out.sol(s)
    x = np.concatenate([r, -r])
    depth = np.concatenate([z, z])
    nx = np.concatenate([np.sin(phi), -np.sin(phi)])
    nz = -np.concatenate([np.cos(phi), np.cos(phi)])
    return x, depth, nx, nz, out.y[:, -1]


def meridian(b, c):
    """Profile and its derivatives with respect to b and c, as functions of phi."""
    def rhs(phi, y):
        r, z, rb, zb, rc, zc = y
        sn, cs = math.sin(phi), math.cos(phi)
        K = 2 / b + c * z - sn / r
        Kb = -2 / b**2 + c * zb + sn * rb / r**2
        Kc = z + c * zc + sn * rc / r**2
        k2 = K * K
        return [cs / K, sn / K, -cs * Kb / k2, -sn * Kb / k2,
                -cs * Kc / k2, -sn * Kc / k2]
    p = PHI_START
    start = [b * p - (c * b**3 / 8 + b / 6) * p**3,
             b * p**2 / 2 - (b / 24 + 3 * c * b**3 / 32) * p**4,
             p - (3 * c * b**2 / 8 + 1 / 6) * p**3,
             p**2 / 2 - (1 / 24 + 9 * c * b**2 / 32) * p**4,
             -b**3 * p**3 / 8, -3 * b**3 * p**4 / 32]
    atol = np.array([1e-12 * b] * 2 + [1e-10] * 2 + [1e-10 * b**3] * 2)
    out = solve_ivp(rhs, (PHI_START, PHI_END), start, method="DOP853",
                    rtol=1e-9, atol=atol, dense_output=True)
    assert out.success
    return out.sol


def distances(par, x, depth):
    """Signed normal distances from curve to points, and their Jacobian."""
    x0, z0, b, c = par
    sol = meridian(b, c)
    side = np.where(x >= x0, 1.0, -1.0)
    R, D = np.abs(x - x0), depth - z0
    grid = np.linspace(PHI_START, PHI_END, 150)
    gr, gz = sol(grid)[:2]
    phi = grid[np.argmin((R[:, None] - gr)**2 + (D[:, None] - gz)**2, axis=1)]
    for _ in range(3):
        r, z = sol(phi)[:2]
        sn, cs = np.sin(phi), np.cos(phi)
        K = 2 / b + c * z - sn / r
        d = (R - r) * sn - (D - z) * cs
        slip = (R - r) * cs + (D - z) * sn
        phi = np.clip(phi + slip / (1 / K + d), 0.002, PHI_END)
    r, z, rb, zb, rc, zc = sol(phi)
    sn, cs = np.sin(phi), np.cos(phi)
    d = (R - r) * sn - (D - z) * cs
    jac = np.column_stack([-side * sn, cs, -(rb * sn - zb * cs),
                           -(rc * sn - zc * cs)])
    return d, jac, sol


def unit_covariance(jac, b):
    """Parameter covariance for unit edge noise, with scaled columns."""
    scale = np.array([1, 1, 1, b**-3])
    a = jac * scale
    return np.linalg.inv(a.T @ a) * np.outer(scale, scale)


def fit(x, depth, base, start=None):
    """Gauss-Newton fit; the default start is a circle through the cap.

    Steps are shortened so that b and c stay positive: for negative c the
    curvature K can vanish and the profile cannot be continued in phi.
    """
    if start is None:
        top = depth.min()
        cap = depth - top < 0.15 * (base - top)
        xc, zc = x[cap], depth[cap]
        a = np.column_stack([2 * xc, 2 * zc, np.ones(xc.size)])
        u, v, k = np.linalg.lstsq(a, xc**2 + zc**2, rcond=None)[0]
        radius = math.sqrt(k + u * u + v * v)
        par = np.array([u, v - radius, radius, 0.5 / radius**2])
    else:
        par = np.array(start, float)
    for _ in range(40):
        d, jac, sol = distances(par, x, depth)
        b, c = par[2:]
        scale = np.array([1, 1, 1, b**-3])
        step = -np.linalg.lstsq(jac * scale, d, rcond=None)[0] * scale
        size = np.abs(step) * np.array([1 / b, 1 / b, 1 / b, b * b])
        damp = min(1.0, 0.3 / max(size[:3].max(), 1e-30),
                   1.0 / max(size[3], 1e-30))
        if step[3] < 0:
            damp = min(damp, 0.8 * c / -step[3])
        par = par + damp * step
        if size.max() < 2e-7:
            break
    else:
        raise AssertionError("fit did not converge")
    d, jac, sol = distances(par, x, depth)
    b, c = par[2:]
    height = base - par[1]
    theta = brentq(lambda p: float(sol(p)[1]) - height, 0.01, PHI_END)
    r, z, rb, zb, rc, zc = sol(theta)
    lever = (2 / b + c * z - math.sin(theta) / r) / math.sin(theta)
    grad = -lever * np.array([0, 1, zb, zc])
    return dict(par=par, theta=theta, cov=unit_covariance(jac, b),
                grad=grad, lever=lever, rms=math.sqrt(np.mean(d * d)))


def distortion(phi):
    """First-order gravity displacement of a sphere, divided by b beta."""
    mu = np.cos(phi)
    return -(1 - mu) / 6 - mu / 3 * np.log((1 + mu) / 2)


def surviving(theta):
    """rms distortion before and after removing radius and height changes."""
    t, w = np.polynomial.legendre.leggauss(120)
    phi, root_w = theta * (t + 1) / 2, np.sqrt(w / 2)
    f = distortion(phi) * root_w
    basis = np.column_stack([root_w, root_w * np.cos(phi)])
    left = f - basis @ np.linalg.lstsq(basis, f, rcond=None)[0]
    return np.linalg.norm(f), np.linalg.norm(left)


def relative_error(b, c, theta, sigma):
    """Relative error of surface tension from the full Jacobian."""
    x, depth = make_drop(b, c, theta)[:2]
    jac = distances(np.array([0, 0, b, c]), x, depth)[1]
    return sigma * math.sqrt(unit_covariance(jac, b)[3, 3]) / c


# Rough typical inputs for molten gold on a poorly wetted ceramic.
gamma, density, temperature = 1.1, 17000.0, 1400.0     # N/m, kg/m^3, K
theta = math.radians(140)
sigma = sigma_base = 0.002                           # mm
N = 200
weight = density * const.g
c_true = weight / gamma * 1e-6


def tension(c):
    """Surface tension in mN/m from c in 1/mm^2."""
    return weight / (c * 1e6) * 1e3


# The two integrations agree, and the drop obeys vertical force balance.
b_large, b_small = 3.0, 0.5
drops = {b: make_drop(b, c_true, theta) for b in (b_large, b_small)}
for b, (x, depth, nx, nz, end) in drops.items():
    r, z, phi, vol = end
    up = math.pi * r * r * (2 / b + c_true * z)
    down = 2 * math.pi * r * math.sin(phi) + c_true * vol
    assert abs(up / down - 1) < 1e-8
    d = distances(np.array([0, 0, b, c_true]), x, depth)[0]
    assert np.max(np.abs(d)) < 1e-7 * b

# Jacobian against central differences on the strongly flattened drop.
x, depth = drops[b_large][:2]
p_true = np.array([0, 0, b_large, c_true])
jac = distances(p_true, x, depth)[1]
for k in range(4):
    h = np.zeros(4)
    h[k] = 1e-4
    numeric = (distances(p_true + h, x, depth)[0]
               - distances(p_true - h, x, depth)[0]) / 2e-4
    assert np.max(np.abs(numeric - jac[:, k])) < 1e-3 * np.max(np.abs(jac[:, k]))

# First-order distortion against the full equation at weak gravity.
angles, eps = np.linspace(0.1, theta, 40), 3e-3
support = []
for sign in (1, -1):
    r, z = meridian(1.0, sign * eps)(angles)[:2]
    support.append(r * np.sin(angles) - z * np.cos(angles))
numeric = (support[0] - support[1]) / (2 * eps)
f = distortion(angles)
assert np.max(np.abs(numeric - f)) < 2e-3 * np.max(np.abs(f))

# Error law: prefactor at two contact angles, inverse-cube size law, shallow limit.
for angle in (theta, math.radians(60)):
    full = relative_error(0.1, c_true, angle, sigma)
    law = sigma / (0.1**3 * c_true * math.sqrt(N) * surviving(angle)[1])
    assert abs(full / law - 1) < 0.03
size_ratio = (relative_error(0.05, c_true, theta, sigma)
              / relative_error(0.1, c_true, theta, sigma))
assert abs(size_ratio / 8 - 1) < 0.03
shallow = surviving(0.1)[1] / 0.1**4
assert abs(shallow * 420 - 1) < 0.01

print(f"input tension {gamma*1e3:.0f} mN/m = "
      f"{gamma/const.e*1e-20:.4f} eV/angstrom^2")
print(f"input density {density:.0f} kg/m^3, temperature {temperature:.0f} K")
print(f"input contact angle {math.degrees(theta):.0f} deg, points {N}")
print(f"edge noise {sigma*1e3:.1f} um, baseline error {sigma_base*1e3:.1f} um")
print(f"c {c_true:.5f} 1/mm^2, capillary length {c_true**-0.5:.3f} mm")

# Blind noiseless fits, then repeated noisy fits of the two drops.
rng = np.random.default_rng(12345)
clean, scatter = {}, {}
raw, q = surviving(theta)
trials = 80
for b, (x, depth, nx, nz, end) in drops.items():
    base = end[1]
    ref = fit(x, depth, base)
    assert abs(ref["par"][3] / c_true - 1) < 1e-4
    assert abs(ref["theta"] - theta) < 1e-5
    clean[b] = ref
    sd_c = sigma * math.sqrt(ref["cov"][3, 3])
    sd_theta = math.sqrt(sigma**2 * ref["grad"] @ ref["cov"] @ ref["grad"]
                         + (ref["lever"] * sigma_base)**2)
    results, first = [], None
    for trial in range(trials):
        e = sigma * rng.standard_normal(N)
        noisy_base = base + sigma_base * rng.standard_normal()
        start = None if first is None else first["par"]
        one = fit(x + e * nx, depth + e * nz, noisy_base, start)
        first = one if first is None else first
        results.append([one["par"][3], one["theta"]])
    mc_c, mc_theta = np.std(results, axis=0, ddof=1)
    # With 80 trials a standard deviation is itself uncertain by about 8 percent.
    assert abs(mc_c / sd_c - 1) < 0.32
    assert abs(mc_theta / sd_theta - 1) < 0.32
    assert abs(first["par"][3] - c_true) < 4.5 * sd_c
    assert abs(first["theta"] - theta) < 4.5 * sd_theta
    scatter[b] = (sd_c / c_true, sd_theta)
    beta = c_true * b * b
    print(f"DROP b = {b:.1f} mm: beta {beta:.4f}, height {base:.3f} mm, "
          f"contact radius {end[0]:.3f} mm")
    print(f"  volume {end[3]:.4f} mm^3, mass {end[3]*density*1e-3:.2f} mg")
    print(f"  noiseless fit: {tension(ref['par'][3]):.2f} mN/m, "
          f"{math.degrees(ref['theta']):.3f} deg")
    print(f"  one noisy fit: {tension(first['par'][3]):.1f} mN/m, "
          f"{math.degrees(first['theta']):.2f} deg, b {first['par'][2]:.4f} mm")
    print(f"  rms misfit of that fit {first['rms']*1e3:.2f} um")
    print(f"  tension error: predicted {100*sd_c/c_true:.3f} %, "
          f"scatter of c in {trials} fits {100*mc_c/c_true:.3f} %")
    print(f"  angle error: predicted {math.degrees(sd_theta):.3f} deg, "
          f"scatter {math.degrees(mc_theta):.3f} deg")

# The small drop loses the tension, while its angle stays within a degree.
assert scatter[b_small][0] > 30 * scatter[b_large][0]
assert math.degrees(scatter[b_small][1]) < 1.0
beta_small = c_true * b_small**2
print(f"small drop, first-order gravity distortion: rms "
      f"{1e3*b_small*beta_small*raw:.2f} um")
print(f"  part not imitated by radius and height: "
      f"{1e3*b_small*beta_small*q:.2f} um")

# Same small size and noise, but gravity raised to the large drop's beta.
boost = (b_large / b_small)**2
boosted = relative_error(b_small, c_true * boost, theta, sigma)
assert abs(boosted / scatter[b_large][0] / (b_large / b_small) - 1) < 1e-3
assert boosted < 0.2 * scatter[b_small][0]
print(f"small drop with gravity times {boost:.0f}: "
      f"tension error {100*boosted:.3f} %")

print("b (mm), beta, tension error (%): full Jacobian, small-beta law")
for b in (0.1, 0.25, 0.5, 1.0, 2.0, 3.0):
    full = relative_error(b, c_true, theta, sigma)
    law = sigma / (b**3 * c_true * math.sqrt(N) * q)
    print(f"  {b:.2f}  {c_true*b*b:.5f}  {100*full:.3f}  {100*law:.3f}")
print(f"error ratio on halving b from 0.10 mm: {size_ratio:.3f}")
print("q(theta): " + ", ".join(f"{a} deg {surviving(math.radians(a))[1]:.5f}"
                               for a in (30, 60, 90, 120, 140)))
print(f"q/theta^4 at 0.1 rad {shallow:.6f}, limit 1/420 = {1/420:.6f}")

# Uniform outward edge shift: small-beta law, then both example drops.
# The shift is 1 percent of b, so second order contributes about 1 percent.
b_test, shift = 0.1, 1e-3
x, depth, nx, nz, end = make_drop(b_test, c_true, theta)
shifted = fit(x + shift * nx, depth + shift * nz, end[1])
bias = c_true / shifted["par"][3] - 1
assert abs(bias / (3 * shift / b_test) - 1) < 0.05
bloom, stretch, magnify = 0.002, 1.001, 1.005
print(f"edge bloom {bloom*1e3:.0f} um; vertical scale error "
      f"{100*(stretch-1):.1f} %")
for b, (x, depth, nx, nz, end) in drops.items():
    start = clean[b]["par"]
    a = fit(x + bloom * nx, depth + bloom * nz, end[1], start)
    v = fit(x, depth * stretch, end[1] * stretch, start)
    print(f"  b {b:.1f} mm, tension bias: bloom "
          f"{100*(c_true/a['par'][3]-1):+.3f} %, vertical scale "
          f"{100*(c_true/v['par'][3]-1):+.3f} %")
    print(f"    angle bias: bloom {math.degrees(a['theta']-theta):+.3f} deg, "
          f"vertical scale {math.degrees(v['theta']-theta):+.3f} deg")

x, depth, nx, nz, end = drops[b_large]
m = fit(x * magnify, depth * magnify, end[1] * magnify)
mag_bias = c_true / m["par"][3] - 1
assert abs(mag_bias - (magnify**2 - 1)) < 1e-5
print(f"magnification error {100*(magnify-1):.1f} %: tension bias "
      f"{100*mag_bias:+.3f} %")

# Sizes of neglected effects, with rough material coefficients as inputs.
# The tension variation printed for a temperature spread is not the fit's bias:
# a tension gradient with depth imitates gravity. In static drops, 1 mN/m between
# apex and base shifts the fitted tension by about 30 mN/m (3 percent) for the
# small drop and by about 1.5 mN/m for the large one.
density_error = 0.01
print(f"density error {100*density_error:.0f} %: tension bias "
      f"{gamma*1e3*density_error:.1f} mN/m")
gas = const.atm * 28 * const.atomic_mass / (const.k * temperature)
print(f"nitrogen at 1 atm: density {gas:.3f} kg/m^3, "
      f"tension bias {100*gas/density:.4f} %")
slope, spread = 0.2, 5.0                             # mN/m/K, K
print(f"rough slope {slope:.1f} mN/m/K, spread {spread:.0f} K: "
      f"tension variation {slope*spread:.1f} mN/m")
vapour, duration = 0.01, 60.0                        # Pa, s
atom = 197 * const.atomic_mass
recession = (vapour * math.sqrt(atom / (2 * math.pi * const.k * temperature))
             / density * duration)
print(f"rough vapour pressure {vapour:.2f} Pa: free evaporation recedes edge "
      f"{recession*1e6:.3f} um in {duration:.0f} s")
assert recession * 1e3 < 0.1 * sigma
print("done: every assertion held")
```

It prints:

```
input tension 1100 mN/m = 0.0687 eV/angstrom^2
input density 17000 kg/m^3, temperature 1400 K
input contact angle 140 deg, points 200
edge noise 2.0 um, baseline error 2.0 um
c 0.15156 1/mm^2, capillary length 2.569 mm
DROP b = 3.0 mm: beta 1.3640, height 3.242 mm, contact radius 2.100 mm
  volume 49.9146 mm^3, mass 848.55 mg
  noiseless fit: 1100.00 mN/m, 140.000 deg
  one noisy fit: 1101.7 mN/m, 139.59 deg, b 2.9992 mm
  rms misfit of that fit 1.90 um
  tension error: predicted 0.174 %, scatter of c in 80 fits 0.163 %
  angle error: predicted 0.169 deg, scatter 0.164 deg
DROP b = 0.5 mm: beta 0.0379, height 0.857 mm, contact radius 0.329 mm
  volume 0.4848 mm^3, mass 8.24 mg
  noiseless fit: 1100.00 mN/m, 140.000 deg
  one noisy fit: 1113.3 mN/m, 140.18 deg, b 0.4999 mm
  rms misfit of that fit 1.94 um
  tension error: predicted 9.139 %, scatter of c in 80 fits 8.728 %
  angle error: predicted 0.468 deg, scatter 0.439 deg
small drop, first-order gravity distortion: rms 5.54 um
  part not imitated by radius and height: 1.71 um
small drop with gravity times 36: tension error 1.047 %
b (mm), beta, tension error (%): full Jacobian, small-beta law
  0.10  0.00152  1040.265  1035.572
  0.25  0.00947  68.021  66.277
  0.50  0.03789  9.139  8.285
  1.00  0.15156  1.451  1.036
  2.00  0.60623  0.331  0.129
  3.00  1.36402  0.174  0.038
error ratio on halving b from 0.10 mm: 7.975
q(theta): 30 deg 0.00018, 60 deg 0.00286, 90 deg 0.01449, 120 deg 0.04674, 140 deg 0.09011
q/theta^4 at 0.1 rad 0.002381, limit 1/420 = 0.002381
edge bloom 2 um; vertical scale error 0.1 %
  b 3.0 mm, tension bias: bloom +0.279 %, vertical scale +0.659 %
    angle bias: bloom -0.102 deg, vertical scale -0.092 deg
  b 0.5 mm, tension bias: bloom +1.229 %, vertical scale +8.559 %
    angle bias: bloom -0.294 deg, vertical scale -0.132 deg
magnification error 0.5 %: tension bias +1.003 %
density error 1 %: tension bias 11.0 mN/m
nitrogen at 1 atm: density 0.244 kg/m^3, tension bias 0.0014 %
rough slope 0.2 mN/m/K, spread 5 K: tension variation 1.0 mN/m
rough vapour pressure 0.01 Pa: free evaporation recedes edge 0.058 um in 60 s
done: every assertion held
```
